**Inverse-cube thermal electric energy density above a lossy half-space**

The program tests the law $u_E\to\Theta\,\mathrm{Im}\,\epsilon/(4\pi^2\omega z^3|\epsilon+1|^2)$ at small height $z$. Here $\epsilon$ is the relative permittivity, $\omega$ the angular frequency, and $\Theta$ the mean thermal energy of an oscillator without its zero-point part. Assertions check the fluctuation-dissipation theorem on coupled quantum oscillators and the plane-wave formula against retarded image dipoles. For five permittivities, the full wave integral is compared with the near-field law, its exponent and a volume sum over fluctuating dipoles; the first retardation correction is checked for one permittivity. Boundary conditions check the screening factor, and an integrated surface impedance checks the uniaxial formula. For a GaN model at 300 K and 20 nm, the output gives about 0.118 J/m³ per meV at 88.74 meV, the upper of the two energies where $\mathrm{Re}\,\epsilon=-1$, roughly 4.8 million times the vacuum electric density. Uniaxial anisotropy lowers the density at that fixed energy to 0.29 of the isotropic value, but raises the integral from 60 to 100 meV by about 7%.

## Program and output

```python
"""Thermal electric energy density close above a local lossy half-space.

Result under test (time factor exp(-i omega t), zero-point part removed):
    u_E(omega) -> Theta * Im(eps) / (4 pi^2 omega z^3 |eps+1|^2),  z -> 0
eps   : relative permittivity of the half-space, Im(eps) > 0
z     : height above the surface;  k0 = omega/c;  a = k0*z
Theta : hbar*omega*n, n = Bose occupation at temperature T
Per unit photon energy the law reads n*Im(eps)/(4 pi^2 z^3 |eps+1|^2).
The full retarded response is J = 4 pi eps0 Tr(G_reflected)/k0^3, where
E = G p is the field of a dipole p at its own position.  The electric
density relative to free vacuum is then 1 + Im(J)/2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

GL_X, GL_W = np.polynomial.legendre.leggauss(20)
PROP_X, PROP_W = np.polynomial.legendre.leggauss(80)


def weight(eps):
    return np.imag(eps) / np.abs(eps + 1) ** 2


def full_response(eps, a):
    """J by quadrature over evanescent and propagating plane waves."""
    edges = np.concatenate(([0.0], np.geomspace(0.01, 25 / a, 70)))
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    q = (mid[:, None] + half[:, None] * GL_X).ravel()
    w = (half[:, None] * GL_W).ravel()
    q2 = np.sqrt(q**2 - (eps - 1) + 0j)
    q2 = np.where(q2.real < 0, -q2, q2)
    r_s = (eps - 1) / (q + q2) ** 2
    r_p = (eps * q - q2) / (eps * q + q2)
    evan = np.sum(w * (r_s + (2 * q**2 + 1) * r_p) * np.exp(-2 * q * a))
    k = (PROP_X + 1) / 2
    k2 = np.sqrt(eps - 1 + k**2 + 0j)
    k2 = np.where(k2.imag < 0, -k2, k2)
    r_s = (k - k2) / (k + k2)
    r_p = (eps * k - k2) / (eps * k + k2)
    prop = 1j * np.sum(PROP_W / 2 * (r_s + (1 - 2 * k**2) * r_p)
                       * np.exp(2j * k * a))
    return evan + prop


# ---- Test: fluctuation-dissipation theorem on coupled quantum oscillators
# (hbar = mass = 1): thermal variance from normal modes against the integral
# over the driven response, which carries a small artificial damping.
stiff = np.diag([1.5, 1.0, 1.9, 2.6, 3.4])
stiff[0, 1:] = stiff[1:, 0] = [0.25, 0.3, 0.35, 0.4]
mode_sq, modes = np.linalg.eigh(stiff)
assert mode_sq.min() > 0
temp = 0.6
mode_w = np.sqrt(mode_sq)
variance = np.sum(modes[0] ** 2 / mode_w / np.expm1(mode_w / temp))
damp = 1e-3
freq = np.arange(1, 50001) * 2e-4
matrices = stiff[None] - ((freq + 1j * damp) ** 2)[:, None, None] * np.eye(5)
drive = np.zeros((len(freq), 5, 1), dtype=complex)
drive[:, 0, 0] = 1
chi = np.linalg.solve(matrices, drive)[:, 0, 0]
fdt_integral = np.sum(2 / np.pi / np.expm1(freq / temp) * chi.imag) * 2e-4
fdt_error = abs(fdt_integral / variance - 1)
assert fdt_error < 0.01  # the artificial damping enters at first order

# ---- Test: plane-wave formula against the retarded field of image dipoles
# above a nearly perfect mirror.
mirror_error = 0.0
for a in (0.2, 0.7, 2.0):
    R = 2 * a
    along = np.exp(1j * R) * (2 / R**3 - 2j / R**2)
    across = np.exp(1j * R) * (1 / R + 1j / R**2 - 1 / R**3)
    image = along - 2 * across
    mirror_error = max(mirror_error,
                       abs(full_response(1e12j, a) / image - 1))
assert mirror_error < 1e-4

# ---- Test: near-field law, exponent and first correction, for permittivities
# of metallic, dielectric and resonant kind.
samples = [-20 + 3j, 2 + 0.5j, -1 + 0.15j, 0.3 + 1.2j, 6 + 4j]
law_error = 0.0
slope_error = 0.0
for eps in samples:
    J1 = full_response(eps, 0.002).imag
    J2 = full_response(eps, 0.004).imag
    law_error = max(law_error, abs(J1 / (weight(eps) / 0.002**3) - 1))
    slope_error = max(slope_error, abs(np.log(J2 / J1) / np.log(2) + 3))
assert law_error < 1e-3 and slope_error < 1e-3
eps, a = 2 + 0.5j, 0.001
r_static = (eps - 1) / (eps + 1)
excess = (full_response(eps, a) - r_static / (2 * a**3)).imag
predicted = (r_static * (3 * eps + 1) / (eps + 1)).imag / (2 * a)
correction_error = abs(excess / predicted - 1)
assert correction_error < 0.02  # next term is smaller by one power of a

# ---- Test: screening factor 2/(eps+1) from the boundary conditions for a
# charge at depth 1 inside the medium, by finite differences.
eps = -3 + 0.7j


def pot_in(rho, h):
    image_charge = (eps - 1) / (eps + 1)
    return (1 / np.hypot(rho, h + 1)
            + image_charge / np.hypot(rho, h - 1)) / eps


def pot_out(rho, h):
    return 2 / (eps + 1) / np.hypot(rho, h + 1)


step = 1e-4
for rho in (0.3, 1.0, 2.5):
    assert abs(pot_in(rho, 0) - pot_out(rho, 0)) < 1e-12
    slope_in = (pot_in(rho, step) - pot_in(rho, -step)) / (2 * step)
    slope_out = (pot_out(rho, step) - pot_out(rho, -step)) / (2 * step)
    assert abs(eps * slope_in - slope_out) < 1e-6

# ---- Test: volume sum over fluctuating dipoles against the full response.
a = 0.002
t = (PROP_X + 1) / 2
depth = a / t[:, None]
theta = (np.pi / 4 * (PROP_X + 1))[None, :]
rho = depth * np.tan(theta)
R = np.hypot(rho, depth)
unit = np.stack([rho / R, 0 * R, depth / R])
tensor = (3 * unit[:, None] * unit[None, :]
          - np.eye(3)[:, :, None, None]) / R**3
volume = 2 * np.pi * rho * (depth / np.cos(theta) ** 2) * (a / t[:, None] ** 2)
volume = volume * (PROP_W / 2)[:, None] * (np.pi / 4 * PROP_W)[None, :]
tensor_integral = np.sum(volume * np.sum(tensor**2, axis=(0, 1)))
source_error = abs(tensor_integral * a**3 / np.pi - 1)
assert source_error < 1e-6
for eps in samples:
    from_sources = (eps.imag * abs(2 / (eps + 1)) ** 2
                    * tensor_integral / (16 * np.pi**2))
    from_response = full_response(eps, a).imag / (4 * np.pi)
    assert abs(from_sources / from_response - 1) < 1e-3

# ---- Worked example: GaN with rough typical parameters, energies in meV.
meV = const.e * 1e-3
T = 300.0
EPS_INF, TO, LO, DAMP = 5.3, 69.0, 92.0, 0.8
TO_C, LO_C = 66.0, 91.0  # polarization along the c axis
z = 20e-9


def gan(E, to=TO, lo=LO, damping=DAMP):
    return EPS_INF * (1 + (lo**2 - to**2) / (to**2 - E**2 - 1j * damping * E))


def bose(E):
    return 1 / np.expm1(E * meV / (const.k * T))


def k0_of(E):
    return E * meV / (const.hbar * const.c)


def near_density(E, eps, height):
    """J m^-3 per meV from the near-field law."""
    return bose(E) * weight(eps) / (4 * np.pi**2 * height**3) * meV


def vacuum_density(E):
    """Electric half of black-body radiation, J m^-3 per meV."""
    return k0_of(E) ** 3 * bose(E) / (2 * np.pi**2) * meV


def full_density(E, eps, height):
    J = full_response(eps, k0_of(E) * height)
    return vacuum_density(E) * (1 + J.imag / 2)


E_res = brentq(lambda E: gan(E).real + 1, 80, 91)
eps_res = gan(E_res)
E_off = 80.0
u_near = near_density(E_res, eps_res, z)
u_full = full_density(E_res, eps_res, z)
assert abs(u_full / u_near - 1) < 2e-3

grid = np.linspace(60, 100, 801)


def band(values):
    return np.sum((values[1:] + values[:-1]) / 2) * (grid[1] - grid[0])


band_near = band(near_density(grid, gan(grid), z))
band_full = band(np.array([full_density(E, gan(E), z) for E in grid]))
band_vac = band(vacuum_density(grid))
assert abs(band_full / band_near - 1) < 0.01


# Uniaxial crystal, c axis normal to the surface: effective permittivity.
def uniaxial(E):
    e_plane, e_axis = gan(E), gan(E, TO_C, LO_C)
    return e_axis * np.sqrt(e_plane / e_axis)


# Check it by integrating the electrostatic surface impedance from depth.
e_plane, e_axis = gan(E_res), gan(E_res, TO_C, LO_C)
sol = solve_ivp(lambda s, Z: e_plane - Z**2 / e_axis, (0, 15), [0j],
                rtol=1e-9, atol=1e-11)
assert abs(sol.y[0, -1] / uniaxial(E_res) - 1) < 1e-5
assert np.all(uniaxial(grid).imag > 0)
fine = np.linspace(84, 93, 9001)
iso_w, uni_w = weight(gan(fine)), weight(uniaxial(fine))
aniso_fixed = weight(uniaxial(E_res)) / weight(eps_res)
aniso_band = band(near_density(grid, uniaxial(grid), z)) / band_near

# Free carriers, doubled damping, dispersion, electron motion, surroundings.
carriers_cm3, mass_ratio, mobility_cm2 = 1e16, 0.2, 1000.0
mass = mass_ratio * const.m_e
plasma = const.hbar * np.sqrt(carriers_cm3 * 1e6 * const.e**2
                              / (const.epsilon_0 * mass)) / meV
scatter = const.hbar * const.e / (mass * mobility_cm2 * 1e-4) / meV
eps_free = eps_res - plasma**2 / (E_res * (E_res + 1j * scatter))
free_ratio = weight(eps_free) / weight(eps_res)
damp_fixed = weight(gan(E_res, damping=2 * DAMP)) / weight(eps_res)
damp_band = band(near_density(grid, gan(grid, damping=2 * DAMP), z)) / band_near
lattice, branch_width = 0.5e-9, 10.0
dispersion_shift = branch_width * (lattice / (np.pi * z)) ** 2
thermal_path = np.sqrt(const.k * T / mass) / (E_res * meV / const.hbar * z)
surround = 2 * vacuum_density(E_res) / u_full

print(f"FDT test, relative error: {fdt_error:.1e}")
print(f"Mirror test, largest relative error: {mirror_error:.1e}")
print(f"Near law at k0 z=0.002, largest rel. error: {law_error:.1e}")
print(f"Exponent, largest deviation from -3: {slope_error:.1e}")
print(f"First correction, relative error: {correction_error:.1e}")
print(f"Source volume integral, relative error: {source_error:.1e}")
print(f"GaN eps_inf: {EPS_INF}; temperature: {T:.0f} K")
print(f"GaN in-plane TO, LO, damping: {TO}, {LO}, {DAMP} meV")
print(f"GaN c-axis TO, LO: {TO_C}, {LO_C} meV")
print(f"Upper energy where Re eps=-1: {E_res:.3f} meV")
print(f"Im eps there: {eps_res.imag:.4f}")
print(f"Weight there: {weight(eps_res):.3f}")
print(f"Bose occupation there: {bose(E_res):.5f}")
print(f"k0 z there at 20 nm: {k0_of(E_res) * z:.5f}")
print(f"Near-law density at 20 nm: {u_near:.4e} J/m^3 per meV")
print(f"Full density at 20 nm: {u_full:.4e} J/m^3 per meV")
print(f"Vacuum electric density: {vacuum_density(E_res):.3e} J/m^3 per meV")
print(f"Full/vacuum at 20 nm: {u_full / vacuum_density(E_res):.3e}")
for nm in (10, 20, 40, 200, 1000):
    near = near_density(E_res, eps_res, nm * 1e-9)
    full = full_density(E_res, eps_res, nm * 1e-9)
    print(f"z={nm} nm: near {near:.3e}, full {full:.3e} J/m^3 per meV, "
          f"full/near {full / near:.5f}")
print(f"Off resonance, {E_off:.0f} meV: eps = {gan(E_off):.3f}")
print(f"Off-resonance weight: {weight(gan(E_off)):.5f}")
print("Off-resonance near density at 20 nm: "
      f"{near_density(E_off, gan(E_off), z):.3e} J/m^3 per meV")
print(f"Band 60-100 meV, near law, 20 nm: {band_near:.4e} J/m^3")
print(f"Same in eV/um^3: {band_near / const.e * 1e-18:.4f}")
print(f"Band, full, 20 nm: {band_full:.4e} J/m^3")
print(f"Band, vacuum electric: {band_vac:.3e} J/m^3")
print(f"Isotropic weight peak: {iso_w.max():.3f} at "
      f"{fine[iso_w.argmax()]:.3f} meV")
print(f"Uniaxial weight peak: {uni_w.max():.3f} at "
      f"{fine[uni_w.argmax()]:.3f} meV")
print(f"Uniaxial/isotropic at fixed energy: {aniso_fixed:.3f}")
print(f"Uniaxial/isotropic band density: {aniso_band:.3f}")
print(f"Doubled damping, fixed-energy ratio: {damp_fixed:.3f}")
print(f"Doubled damping, band ratio: {damp_band:.3f}")
print(f"Carriers {carriers_cm3:.0e} cm^-3, mass {mass_ratio} m_e, "
      f"mobility {mobility_cm2:.0f} cm2/Vs")
print(f"Bare plasma energy, scattering: {plasma:.2f}, {scatter:.2f} meV")
print(f"With/without uniform carriers at fixed energy: {free_ratio:.4f}")
print(f"Lattice length {lattice * 1e9:.1f} nm, branch width "
      f"{branch_width:.0f} meV")
print(f"Rough bulk phonon shift at K=1/z: {dispersion_shift:.1e} meV")
print(f"Electron thermal path per radian / z: {thermal_path:.3f}")
print(f"Surroundings, bound on relative share: {surround:.1e}")
print("success")
```

Printed output:

```
FDT test, relative error: 1.2e-03
Mirror test, largest relative error: 7.7e-06
Near law at k0 z=0.002, largest rel. error: 1.8e-05
Exponent, largest deviation from -3: 8.4e-05
First correction, relative error: 7.9e-03
Source volume integral, relative error: 0.0e+00
GaN eps_inf: 5.3; temperature: 300 K
GaN in-plane TO, LO, damping: 69.0, 92.0, 0.8 meV
GaN c-axis TO, LO: 66.0, 91.0 meV
Upper energy where Re eps=-1: 88.739 meV
Im eps there: 0.1436
Weight there: 6.962
Bose occupation there: 0.03338
k0 z there at 20 nm: 0.00899
Near-law density at 20 nm: 1.1789e-01 J/m^3 per meV
Full density at 20 nm: 1.1792e-01 J/m^3 per meV
Vacuum electric density: 2.464e-08 J/m^3 per meV
Full/vacuum at 20 nm: 4.785e+06
z=10 nm: near 9.432e-01, full 9.432e-01 J/m^3 per meV, full/near 1.00007
z=20 nm: near 1.179e-01, full 1.179e-01 J/m^3 per meV, full/near 1.00026
z=40 nm: near 1.474e-02, full 1.475e-02 J/m^3 per meV, full/near 1.00081
z=200 nm: near 1.179e-04, full 1.175e-04 J/m^3 per meV, full/near 0.99659
z=1000 nm: near 9.432e-07, full 6.383e-07 J/m^3 per meV, full/near 0.67673
Off resonance, 80 meV: eps = -6.656+0.467j
Off-resonance weight: 0.01449
Off-resonance near density at 20 nm: 3.489e-04 J/m^3 per meV
Band 60-100 meV, near law, 20 nm: 1.4721e-01 J/m^3
Same in eV/um^3: 0.9188
Band, full, 20 nm: 1.4725e-01 J/m^3
Band, vacuum electric: 1.000e-06 J/m^3
Isotropic weight peak: 6.965 at 88.747 meV
Uniaxial weight peak: 7.131 at 88.103 meV
Uniaxial/isotropic at fixed energy: 0.291
Uniaxial/isotropic band density: 1.067
Doubled damping, fixed-energy ratio: 0.500
Doubled damping, band ratio: 0.993
Carriers 1e+16 cm^-3, mass 0.2 m_e, mobility 1000 cm2/Vs
Bare plasma energy, scattering: 8.30, 5.79 meV
With/without uniform carriers at fixed energy: 0.9924
Lattice length 0.5 nm, branch width 10 meV
Rough bulk phonon shift at K=1/z: 6.3e-04 meV
Electron thermal path per radian / z: 0.056
Surroundings, bound on relative share: 4.2e-07
success
```
